# Response matrices of a global hybrid and the non-diagonal A − B

## Part I. The matrices and the half-size problem

### Result

A global hybrid replaces a fraction $a$ of semilocal exchange by exact exchange. Let $i,j$ label occupied and $b,c$ virtual real spin orbitals, with spins $\sigma,\tau$ and energies $\varepsilon$. Excitation energies $\hbar\Omega$ follow from

$$
AX+BY=\hbar\Omega X,\qquad BX+AY=-\hbar\Omega Y, \tag{1}
$$

with

$$
\begin{aligned}
A_{ib\sigma,jc\tau}&=\delta_{\sigma\tau}\delta_{ij}\delta_{bc}(\varepsilon_{b\sigma}-\varepsilon_{i\sigma})+(ib|jc)+f_{ib\sigma,jc\tau}-a\,\delta_{\sigma\tau}(ij|bc),\\
B_{ib\sigma,jc\tau}&=(ib|jc)+f_{ib\sigma,jc\tau}-a\,\delta_{\sigma\tau}(ic|jb).
\end{aligned}\tag{2}
$$

Their difference is

$$
A-B=D-aW,\qquad W_{ib\sigma,jc\tau}=\delta_{\sigma\tau}\big[(ij|bc)-(ic|jb)\big], \tag{3}
$$

where $D$ is the diagonal matrix of orbital gaps. For $a=0$ the difference is diagonal. For $a\neq0$ it has off-diagonal elements in general, although symmetry can remove them, and a problem with a single pair has none.

This blocks the form of Casida's equation that needs square roots of orbital gaps alone. It does not block the reduction to half size. The product $(A-B)(A+B)$ still has half the dimension of (1), and it can be made symmetric when $A-B$ is positive definite.

### Conventions and assumptions

Gaussian units are used, so two electrons repel with energy $e^2/r$. The Coulomb integrals contain $e^2$:

$$
(pq|rs)=e^2\iint \frac{\phi_p(\mathbf r)\phi_q(\mathbf r)\,\phi_r(\mathbf r')\phi_s(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r'. \tag{4}
$$

The two functions on each side of the bar share a coordinate. For real orbitals the functions within a side may be exchanged, and so may the sides.

The exchange-correlation energy is

$$
E_{xc}=aE_x^{\rm exact}+(1-a)E_x^{\rm sl}+E_c^{\rm sl}, \tag{5}
$$

where "sl" marks functionals of the spin densities and their gradients. The ground state has integer occupations and a real, spin-diagonal density matrix. The functional is used adiabatically: at each time the potential follows from the density matrix at that time. Magnetic fields, spin-orbit coupling, fractional occupations, current-dependent functionals and frequency-dependent kernels lie outside this derivation.

For each spin, the density matrix and the density are

$$
\gamma_\sigma(\mathbf r,\mathbf r')=\sum_i\phi_{i\sigma}(\mathbf r)\phi_{i\sigma}^*(\mathbf r'),\qquad n_\sigma(\mathbf r)=\gamma_\sigma(\mathbf r,\mathbf r). \tag{6}
$$

The exact exchange energy is

$$
E_x^{\rm exact}=-\frac{e^2}{2}\sum_\sigma\iint\frac{\gamma_\sigma(\mathbf r,\mathbf r')\gamma_\sigma(\mathbf r',\mathbf r)}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r'. \tag{7}
$$

Varying either factor gives the same contribution, which cancels the factor $1/2$. The exchange operator $\hat K_\sigma$ therefore has the kernel

$$
K_\sigma(\mathbf r,\mathbf r')=-e^2\,\frac{\gamma_\sigma(\mathbf r,\mathbf r')}{|\mathbf r-\mathbf r'|}. \tag{8}
$$

The one-electron operator is $F_\sigma=T+v_{\rm ext}+v_H+v_\sigma^{\rm sl}+a\hat K_\sigma$. The semilocal potential $v_\sigma^{\rm sl}$ includes the factor $1-a$ in its exchange part. It multiplies an orbital by a function of position, whereas $\hat K_\sigma$ is an integral operator.

### Linearized equation of motion

Each orbital obeys $i\hbar\,\partial_t\phi=F\phi$. Differentiating (6) and using the Hermiticity of $F$ gives

$$
i\hbar\,\dot\gamma_\sigma=F_\sigma\gamma_\sigma-\gamma_\sigma F_\sigma=[F_\sigma,\gamma_\sigma]. \tag{9}
$$

Write $\gamma=\gamma_0+\delta\gamma$ and $F=F_0+\delta F$. Since $[F_0,\gamma_0]=0$, the first-order equation is

$$
i\hbar\,\delta\dot\gamma=[F_0,\delta\gamma]+[\delta F,\gamma_0]. \tag{10}
$$

Orthonormal orbitals imply $\gamma^2=\gamma$, and hence $\gamma_0\delta\gamma+\delta\gamma\gamma_0=\delta\gamma$ to first order. In the ground-state orbitals, with occupations $n_p$ equal to 0 or 1, this reads

$$
(n_p+n_q-1)\,\delta\gamma_{pq}=0. \tag{11}
$$

A non-zero element thus connects one occupied and one virtual orbital. Set $u_{ib}=\delta\gamma_{bi}$. Hermiticity gives $\delta\gamma_{ib}=u_{ib}^*$.

Now take the $bi$ element of (10). Its first commutator gives $(\varepsilon_b-\varepsilon_i)u_{ib}$. Its second gives $\delta F_{bi}(n_i-n_b)=\delta F_{bi}$. Therefore

$$
i\hbar\,\dot u_{ib\sigma}=(\varepsilon_{b\sigma}-\varepsilon_{i\sigma})u_{ib\sigma}+\delta F_{bi\sigma}. \tag{12}
$$

### Response of the mean field

In real space the density-matrix change is

$$
\delta\gamma_\tau(\mathbf r,\mathbf r')=\sum_{jc}\big[u_{jc\tau}\phi_c(\mathbf r)\phi_j(\mathbf r')+u_{jc\tau}^*\phi_j(\mathbf r)\phi_c(\mathbf r')\big]. \tag{13}
$$

Setting $\mathbf r'=\mathbf r$ gives the density change

$$
\delta n_\tau(\mathbf r)=\sum_{jc}(u_{jc\tau}+u_{jc\tau}^*)\,\phi_j(\mathbf r)\phi_c(\mathbf r). \tag{14}
$$

The Hartree potential changes by $e^2\int\delta n(\mathbf r')/|\mathbf r-\mathbf r'|\,d\mathbf r'$, where $\delta n$ is summed over spin. Its matrix element is

$$
\delta F^H_{bi\sigma}=\sum_{jc\tau}(ib|jc)(u_{jc\tau}+u_{jc\tau}^*). \tag{15}
$$

For the semilocal part define the kernel and its matrix elements by

$$
\begin{aligned}
f^{\sigma\tau}(\mathbf r,\mathbf r')&=\frac{\delta^2[(1-a)E_x^{\rm sl}+E_c^{\rm sl}]}{\delta n_\sigma(\mathbf r)\,\delta n_\tau(\mathbf r')},\\
f_{ib\sigma,jc\tau}&=\iint\phi_{i\sigma}\phi_{b\sigma}(\mathbf r)\,f^{\sigma\tau}(\mathbf r,\mathbf r')\,\phi_{j\tau}\phi_{c\tau}(\mathbf r')\,d\mathbf r\,d\mathbf r'.
\end{aligned}\tag{16}
$$

This contribution again multiplies $u+u^*$, because it depends on $\delta n$ alone.

Exact exchange distinguishes $u$ from $u^*$. From (8), for one spin,

$$
a\,\delta K_{bi}=-ae^2\iint\phi_b(\mathbf r)\frac{\delta\gamma(\mathbf r,\mathbf r')}{|\mathbf r-\mathbf r'|}\phi_i(\mathbf r')\,d\mathbf r\,d\mathbf r'. \tag{17}
$$

The $u_{jc}$ term of (13) places $\phi_b\phi_c$ at $\mathbf r$ and $\phi_j\phi_i$ at $\mathbf r'$, which gives $(bc|ij)=(ij|bc)$. The $u_{jc}^*$ term places $\phi_b\phi_j$ at $\mathbf r$ and $\phi_c\phi_i$ at $\mathbf r'$, which gives $(jb|ic)=(ic|jb)$. Hence

$$
a\,\delta K_{bi\sigma}=-a\sum_{jc}\big[(ij|bc)\,u_{jc\sigma}+(ic|jb)\,u_{jc\sigma}^*\big]. \tag{18}
$$

There is no coupling between opposite spins here, since (7) contains none.

Insert these responses into (12) and collect the coefficients of $u$ and $u^*$. The result is

$$
i\hbar\,\dot u=Au+Bu^*, \tag{19}
$$

with exactly the matrices in (2). Both are real and symmetric. For a normal mode write

$$
u(t)=Xe^{-i\Omega t}+Y^*e^{i\Omega t}. \tag{20}
$$

The terms in $e^{-i\Omega t}$ give $\hbar\Omega X=AX+BY$. Those in $e^{i\Omega t}$ give $-\hbar\Omega Y^*=AY^*+BX^*$, whose complex conjugate is the second equation in (1).

### Why the difference is no longer diagonal

Subtracting the two lines of (2) removes the Hartree and semilocal terms and leaves (3). The physical reason appears when $u=\rho+i\eta$ is split into real vectors. Equation (19) becomes

$$
\hbar\dot\rho=(A-B)\eta,\qquad \hbar\dot\eta=-(A+B)\rho. \tag{21}
$$

The vector $\rho$ carries the density change, as (14) shows. The part belonging to $\eta$ is

$$
\delta\gamma_\eta(\mathbf r,\mathbf r')=i\sum_{jc}\eta_{jc}\big[\phi_c(\mathbf r)\phi_j(\mathbf r')-\phi_j(\mathbf r)\phi_c(\mathbf r')\big]. \tag{22}
$$

It is imaginary and antisymmetric, so it vanishes at $\mathbf r=\mathbf r'$. A density functional gives no restoring potential for it, and $A-B$ reduces to orbital gaps. The exchange operator depends on $\gamma(\mathbf r,\mathbf r')$ away from the diagonal as well, and it does respond.

This also gives a way to apply $A-B$ without storing it. For a real trial vector $x$ form the antisymmetric function

$$
R_x(\mathbf r,\mathbf r')=\sum_{jc}x_{jc}\big[\phi_c(\mathbf r)\phi_j(\mathbf r')-\phi_j(\mathbf r)\phi_c(\mathbf r')\big].
$$

Comparison with (17) and (18) gives

$$
(Wx)_{ib}=e^2\iint\phi_b(\mathbf r)\frac{R_x(\mathbf r,\mathbf r')}{|\mathbf r-\mathbf r'|}\phi_i(\mathbf r')\,d\mathbf r\,d\mathbf r'. \tag{23}
$$

One exchange contraction is needed, with no Hartree or semilocal evaluation.

### What remains of the half-size form

Let $M=A-B$ and $S=A+B$. Adding and subtracting the equations in (1) gives

$$
S(X+Y)=\hbar\Omega(X-Y),\qquad M(X-Y)=\hbar\Omega(X+Y). \tag{24}
$$

Multiply the first equation by $M$ and use the second:

$$
MS(X+Y)=(\hbar\Omega)^2(X+Y). \tag{25}
$$

This holds for every $a$. The product of two symmetric matrices is generally not symmetric. If $M$ is positive definite, set $X+Y\propto M^{1/2}Z$ and multiply (25) from the left by $M^{-1/2}$. Then

$$
M^{1/2}SM^{1/2}Z=(\hbar\Omega)^2Z. \tag{26}
$$

For $a=0$, $M=D$ and $S=D+2H$, where $H$ has elements $(ib|jc)+f_{ib,jc}$. Equation (26) becomes

$$
\big[D^2+2D^{1/2}HD^{1/2}\big]Z=(\hbar\Omega)^2Z. \tag{27}
$$

Here $D^{1/2}$ is found element by element. If the same scaling is applied to a hybrid, one obtains

$$
D^{-1/2}MSD^{1/2}=D^{1/2}SD^{1/2}-aD^{-1/2}WSD^{1/2}. \tag{28}
$$

The last term is missing from the simple form. Putting the hybrid $S$ into $D^{1/2}SD^{1/2}$ thus solves a different problem.

A full matrix square root can be avoided with the Cholesky factorization $M=LL^T$. Setting $X+Y\propto Ly$ in (25) and removing $L$ from the left gives

$$
L^TSLy=(\hbar\Omega)^2y. \tag{29}
$$

If $M$ is not positive definite but $S$ is, the vector $S^{1/2}(X+Y)$ obeys a symmetric problem with matrix $S^{1/2}MS^{1/2}$. A negative eigenvalue of $M$ then produces a negative $\Omega^2$, because this congruence preserves the number of negative eigenvalues. The reference state is unstable in that case.

For positive definite $M$ and positive $\Omega$ the normalization is $X^TX-Y^TY=1$, or $(X+Y)^T(X-Y)=1$. With $Z^TZ=1$, (24) and (26) give

$$
X+Y=\frac{M^{1/2}Z}{\sqrt{\hbar\Omega}},\qquad X-Y=\sqrt{\hbar\Omega}\,M^{-1/2}Z. \tag{30}
$$

In a closed shell, equal vectors for both spins give singlets and opposite vectors give triplets. Adding or subtracting the equal-spin and opposite-spin blocks yields

$$
\begin{aligned}
S^{\rm singlet}&=D+2\big[2(ib|jc)+f^{\uparrow\uparrow}+f^{\uparrow\downarrow}\big]-a\big[(ij|bc)+(ic|jb)\big],\\
S^{\rm triplet}&=D+2\big[f^{\uparrow\uparrow}-f^{\uparrow\downarrow}\big]-a\big[(ij|bc)+(ic|jb)\big].
\end{aligned}\tag{31}
$$

The brackets stand for matrices with these elements. The matrix $M$ is the same for singlets and triplets, because $W$ has no block between opposite spins.

## Part II. Consequences and a worked example

### Symbols and results carried over

Occupied orbitals are $i,j,k$ and virtual orbitals $b,c$; all are real. The matrices are $M=A-B=D-aW$ and $S=A+B$, with orbital gaps in $D$ and, within one spin, $W_{ib,jc}=(ij|bc)-(ic|jb)$. The integrals $(pq|rs)$ include $e^2$. The exact-exchange fraction is $a$, and the exchange operator $\hat K$ has kernel $-e^2\gamma(\mathbf r,\mathbf r')/|\mathbf r-\mathbf r'|$. Excitations obey $MS(X+Y)=(\hbar\Omega)^2(X+Y)$. If $M$ is positive definite, $X+Y=M^{1/2}Z/\sqrt{\hbar\Omega}$, where $Z$ is a normalized eigenvector of $M^{1/2}SM^{1/2}$.

### The exchange correction has a definite sign

For a real vector $x$ of one spin define $\chi(1,2)=\sum_{ib}x_{ib}\phi_i(1)\phi_b(2)$. The first part of $W$ gives $e^2\iint\chi(1,2)^2/r_{12}$. In the second part, $\phi_i(1)\phi_b(2)$ belongs to $\chi(1,2)$ and $\phi_j(2)\phi_c(1)$ to $\chi(2,1)$. Therefore

$$
x^TWx=e^2\iint\frac{\chi(1,2)^2-\chi(1,2)\chi(2,1)}{r_{12}}\,d1\,d2. \tag{32}
$$

Exchanging the integration variables shows that $\chi(1,2)^2$ may be replaced by half the sum of $\chi(1,2)^2$ and $\chi(2,1)^2$. Thus

$$
x^TWx=\frac{e^2}{2}\iint\frac{[\chi(1,2)-\chi(2,1)]^2}{r_{12}}\,d1\,d2\ge0. \tag{33}
$$

Equality requires $\chi(1,2)=\chi(2,1)$. Projecting the left side on $\phi_i(1)\phi_b(2)$ gives $x_{ib}$. The same projection of the right side gives zero, because occupied and virtual orbitals are orthogonal. Equality therefore implies $x=0$, and $W$ is positive definite. The two spin blocks simply add.

At fixed orbitals and $a>0$, exact exchange lowers every ordered eigenvalue of $M$ below the corresponding orbital gap. It does not ensure that $M$ stays positive: a small gap can be outweighed by $aW$.

The sign also fixes the error made by replacing $M$ with $D$ while keeping the hybrid $S$. If $S$ is positive definite, the squared energies are eigenvalues of $S^{1/2}MS^{1/2}$, and

$$
S^{1/2}DS^{1/2}-S^{1/2}MS^{1/2}=aS^{1/2}WS^{1/2}. \tag{34}
$$

The right side is positive definite, so every ordered squared energy is raised.

### The commutator that the correction restores

Let $d_{ib}=\langle i|x|b\rangle$, where $x$ now denotes the coordinate. Assume a complete basis and a local external potential. Since local potentials commute with $x$,

$$
(Dd)_{ib}=\langle b|[F,x]|i\rangle=\langle b|[T,x]|i\rangle+a\langle b|[\hat K,x]|i\rangle. \tag{35}
$$

Acting on a function, $\partial_x^2(x\phi)=x\partial_x^2\phi+2\partial_x\phi$. Hence $[T,x]=-(\hbar^2/m)\partial_x$. The exchange commutator is

$$
\langle b|[\hat K,x]|i\rangle=e^2\iint\phi_b(2)\frac{(x_2-x_1)\gamma(2,1)}{r_{12}}\phi_i(1)\,d1\,d2. \tag{36}
$$

To evaluate $Wd$, use completeness in the form

$$
\sum_c\phi_c\langle c|x|j\rangle=x\phi_j-\sum_k\phi_k\langle k|x|j\rangle. \tag{37}
$$

The terms $x\phi_j$ put $x_2$ into the first part of $W$ and $x_1$ into the second. Their difference is (36). The terms with occupied $k$ leave

$$
-\sum_{jk}\langle k|x|j\rangle e^2\iint\frac{\phi_i(1)\phi_b(2)}{r_{12}}\big[\phi_j(1)\phi_k(2)-\phi_k(1)\phi_j(2)\big]d1\,d2=0. \tag{38}
$$

The bracket changes sign under $j\leftrightarrow k$, while $\langle k|x|j\rangle$ does not. Thus $(Wd)_{ib}=\langle b|[\hat K,x]|i\rangle$. Subtracting $aWd$ from (35) gives

$$
(Md)_{ib}=-\frac{\hbar^2}{m}\langle b|\partial_x|i\rangle. \tag{39}
$$

The exchange part of the orbital gaps is cancelled by $W$.

### Oscillator-strength sum

The strength of mode $n$ for light polarized along $x$, with both spins included in the vectors, is

$$
f_n=\frac{2m}{\hbar^2}\hbar\Omega_n\big[d^T(X_n+Y_n)\big]^2=\frac{2m}{\hbar^2}\big[d^TM^{1/2}Z_n\big]^2. \tag{40}
$$

The vectors $Z_n$ form a complete orthonormal set, so the total is $(2m/\hbar^2)d^TMd$. Insert (39) and complete the virtual sum:

$$
\sum_nf_n=-2\sum_i\langle i|x\partial_x|i\rangle+2\sum_{ik}\langle i|x|k\rangle\langle k|\partial_x|i\rangle. \tag{41}
$$

The last sum pairs a symmetric with an antisymmetric matrix and vanishes. For a bound real orbital, integration by parts gives $\langle i|x\partial_x|i\rangle=\tfrac12\int x\,\partial_x\phi_i^2\,d\mathbf r=-\tfrac12$. The total is therefore the electron number $N$. If $D$ replaces $M$, the total becomes

$$
\sum_nf_n^{(D)}=N+\frac{2ma}{\hbar^2}d^TWd, \tag{42}
$$

which exceeds $N$ for $a>0$ and $d\neq0$.

### An exact excitation in a harmonic trap

Let the external potential be harmonic with frequencies $\omega_x,\omega_y,\omega_z$. Displace the ground state by $\xi(t)$ and give each electron momentum $P(t)$:

$$
\gamma=U\gamma_0U^\dagger,\qquad U=e^{iPx/\hbar}e^{-i\xi p_x/\hbar}. \tag{43}
$$

The density moves rigidly, and so do the Hartree and semilocal potentials. The exchange kernel acquires the same displacement and phase $e^{iP(x-x')/\hbar}$ as $\gamma$. The entire mean field $V$ thus obeys $V[\gamma]=UV[\gamma_0]U^\dagger$, for any $a$.

Let $h=T+v_{\rm ext}$. Since $UF_0U^\dagger$ commutes with $\gamma$, the force on the moving state comes from $h-UhU^\dagger$. With $Up_xU^\dagger=p_x-P$ and $UxU^\dagger=x-\xi$,

$$
[F[\gamma],\gamma]=\Big[\frac{P}{m}p_x+m\omega_x^2\xi x,\gamma\Big]. \tag{44}
$$

Constants have dropped out of the commutator. Differentiating (43) gives

$$
i\hbar\dot\gamma=\big[\dot\xi p_x-\dot Px,\gamma\big]. \tag{45}
$$

The two expressions agree when $P=m\dot\xi$ and $\dot P=-m\omega_x^2\xi$. The small-amplitude sloshing mode therefore has energy $\hbar\omega_x$ for every $a$. This is exact for the stated functional in a complete basis.

### Four electrons in a trap

Take trap quanta of 40, 70 and 90 eV along $x$, $y$ and $z$, with two doubly occupied orbitals. The functional contains $a$ times exact exchange and $1-a$ times Dirac local exchange; correlation is left out. The Dirac potential is $-e^2(6n_\sigma/\pi)^{1/3}$. Its density derivative gives the local kernel, which couples equal spins.

The basis is a product of nine oscillator functions along $x$, with quantum numbers 0 to 8, and three transverse functions: the ground function and those with one quantum along $y$ or $z$. The lengths exceed those of the bare trap by 10, 7 and 5 percent. This gives 27 functions and 50 pairs per spin. Coulomb integrals were obtained by quadrature of the Gaussian representation of $1/r$, local exchange on a Gauss-Hermite grid, and the orbitals by self-consistent iteration.

The restricted transverse set does not spoil the sloshing result. Its projector commutes with $x$ and $p_x$, so the argument applies within it once the $x$ functions are complete. Other excitation energies belong to this small basis.

At $a=0.25$, label orbitals by their main quantum numbers $n_xn_yn_z$. Pair $P$ is $000\to200$ and pair $Q$ is $100\to300$. Their gaps, in eV, are

$$
253.489-184.790=68.699,\qquad 288.965-216.454=72.511.
$$

The orbital energies are positive because the trap energy and the repulsion are. The elements of $M$, again in eV, are

$$
\begin{aligned}
M_{PP}&=68.699-0.25(21.433-3.232)=64.149,\\
M_{QQ}&=72.511-0.25(19.821-3.126)=68.337,\\
M_{PQ}&=-0.25[3.730-(-0.063)]=-0.948.
\end{aligned}\tag{46}
$$

In each bracket the first integral is $(ij|bc)$ and the second $(ic|jb)$. The sign of $M_{PQ}$ depends on the orbital phases, but its magnitude does not. A diagonal matrix would have zero there. These elements belong to the stated basis: adding the transverse functions with two quanta changes the gap of $Q$ to 72.35 eV, $M_{PP}$ to 64.09 eV, $M_{QQ}$ to 68.16 eV and $|M_{PQ}|$ to 0.955 eV.

The full matrix is safely positive. The largest eigenvalue of $W$ is 25.48 eV, and the smallest gap is $251.063-216.454=34.609$ eV. All eigenvalues of $M$ therefore lie at or above $34.609-0.25\times25.48=28.24$ eV. This bound holds for the stated basis only, because the largest eigenvalue of $W$ grows with the basis: it is 27.2 eV with the two-quantum transverse functions and reaches 30 eV in larger sets. The lowest eigenvalue of $M$ itself is 29.8 eV both in the stated basis and with the two-quantum transverse functions.

The sloshing energies below are those of the singlet with the largest strength along $x$. The second column uses the full $M$; the next two replace it by $D$ or by its own diagonal, with the same $S$.

| $a$ | full $M$ (eV) | $D$ (eV) | diagonal of $M$ (eV) |
|---|---|---|---|
| 0 | 40.00 | 40.00 | 40.00 |
| 0.25 | 40.00 | 42.30 | 40.00 |
| 1 | 40.00 | 48.29 | 40.07 |

For $a=0.25$ the full result is 39.999 eV, or 6.409 aJ. Relative to the exact 40 eV, using $D$ gives an error of 2.30 eV, or 5.7 percent. At $a=1$ the error is 8.29 eV, or 21 percent. The strength sums with $D$ are 4.47 and 5.84, instead of 4; the full matrix gives 4.00 in both cases. Adding the transverse functions with two quanta leaves the $a=0.25$ row and the strength sums unchanged at the digits shown, and moves the last two entries at $a=1$ to 48.31 and 40.08 eV.

For this mode most of the error disappears when the diagonal exchange terms are restored. The off-diagonal elements then change the energy by 0.07 eV at $a=1$ and by less than the displayed precision at $a=0.25$. This small effect is a feature of one mode in one model. It does not make $M$ diagonal or justify dropping its off-diagonal elements elsewhere.

Identity (39) is more sensitive to the finite basis. At $a=0.25$ the norm of its error is 2.3 percent of the norm of the right side, against 12 percent when $D$ replaces $M$. Of the squared error with the full matrix, 99.7 percent lies in basis functions with $n_x=8$. The error is not monotonic in the length of the ladder: ending it at $n_x=3$, 4, 5, 7 and 8 gives 4.4, 10.3, 1.1, 1.7 and 2.3 percent. Ending it at $n_x=9$ to 14 gives 1.12, 2.26, 0.54, 1.46, 0.19 and 0.75 percent. For these longer ladders the error alternates between odd and even ends and falls slowly within each sequence. The sloshing energy and the strength sum are much less affected by this error in the highest functions.

### Use in an implementation

For a hybrid, build $S$ and $M$ separately and include the exchange integrals in both. Test $M$ by attempting its Cholesky factorization. If it succeeds, solve $L^TSLy=(\hbar\Omega)^2y$, with $M=LL^T$, and normalize $y$ to one. Then

$$
X+Y=\frac{Ly}{\sqrt{\hbar\Omega}},\qquad X-Y=\frac{S(X+Y)}{\hbar\Omega}. \tag{47}
$$

For a positive eigenvalue $(\hbar\Omega)^2$ these vectors have the required normalization, since $(X+Y)^T(X-Y)=y^TL^TSLy/(\hbar\Omega)^2=1$. A successful factorization does not by itself show stability. The matrix $L^TSL$ has as many negative eigenvalues as $S$, so a negative eigenvalue of $S$, as in the triplet block of a stretched closed-shell H$_2$ molecule, gives a negative $\Omega^2$. The reference state is then unstable, and (47) does not apply to that root. If the factorization fails, examine the stability of the reference state before interpreting the roots. For large systems, products with $M$ and $S$ suffice in an iterative solver, and $M$ requires an exchange contraction with an antisymmetric transition density matrix. Setting $a=0$ must return $M=D$ and the element-by-element square root.
